# Why paralleling transistors leaves resistance times gate charge unchanged: a numerical check

```python
# Result under test: a bank of N identical transistors has resistance R/N and
# gate charge N*Q, so its product R*Q equals that of one transistor (same gate
# swing, off-state drain voltage, temperature and current per transistor).
# R: on-state drain voltage / current.  Q: gate charge for one turn-on.
# Model: gradual channel, constant mobility, contacts and gate overlaps.
# Example: rough typical In2O3 thin-film switch. Internal units are SI.
from dataclasses import dataclass, replace
import numpy as np
from scipy import constants as const

GATE_DRIVE = 3.0            # V
DRAIN_OFF = 5.0             # V
INSULATOR_THICKNESS = 15e-9 # m
RELATIVE_PERMITTIVITY = 8.0
CAP = const.epsilon_0 * RELATIVE_PERMITTIVITY / INSULATOR_THICKNESS
SEGMENTS = 24


@dataclass(frozen=True)
class Transistor:
    width: float = 1e-3       # m
    length: float = 2e-6      # m
    mobility: float = 40e-4   # m^2/(V s)
    threshold: float = 0.5    # V
    contact: float = 5e-4     # ohm m, each contact
    overlap: float = 0.5e-6   # m, each end


def solve_bank(devices, current, shared_resistance=0.0):
    """Solve Kirchhoff's laws for all channels joined at one drain bus.
    Returns terminal resistance, gate charge and drain-bus voltage."""
    per_device = SEGMENTS + 1
    has_shared = shared_resistance > 0
    size = 1 + len(devices) * per_device + int(has_shared)
    terminal = size - 1 if has_shared else 0
    voltage = np.zeros(size)
    source_current = np.zeros(size)
    source_current[terminal] = current

    def connect(matrix, a, b, conductance):
        matrix[a, a] += conductance
        matrix[b, b] += conductance
        matrix[a, b] -= conductance
        matrix[b, a] -= conductance

    converged = False
    for _ in range(150):
        matrix = np.zeros((size, size))
        if has_shared:
            connect(matrix, 0, terminal, 1 / shared_resistance)
        for k, d in enumerate(devices):
            first = 1 + k * per_device
            last = first + SEGMENTS
            contact_g = d.width / d.contact
            matrix[first, first] += contact_g      # source is ground
            connect(matrix, last, 0, contact_g)
            step = d.length / SEGMENTS
            for j in range(first, last):
                local = 0.5 * (voltage[j] + voltage[j + 1])
                drive = GATE_DRIVE - d.threshold - local
                assert drive > 0, "channel pinched off"
                connect(matrix, j, j + 1,
                        d.mobility * d.width * CAP * drive / step)
        updated = np.linalg.solve(matrix, source_current)
        change = np.max(np.abs(updated - voltage))
        voltage = updated
        if change < 1e-8 * np.max(np.abs(voltage)):
            converged = True
            break
    assert converged
    charge = 0.0
    for k, d in enumerate(devices):
        first = 1 + k * per_device
        v = voltage[first:first + per_device]
        drive = GATE_DRIVE - d.threshold - 0.5 * (v[1:] + v[:-1])
        channel = CAP * d.width * d.length * np.mean(drive)
        c_overlap = CAP * d.width * d.overlap
        on_charge = channel + c_overlap * (2 * GATE_DRIVE - voltage[0])
        off_charge = -c_overlap * DRAIN_OFF
        charge += on_charge - off_charge
    return voltage[terminal] / current, charge, voltage[0]


def formula_resistance(d):
    drive = GATE_DRIVE - d.threshold
    return (d.length / (d.mobility * d.width * CAP * drive)
            + 2 * d.contact / d.width)


def formula_charge(d):
    drive = GATE_DRIVE - d.threshold
    return d.width * CAP * (d.length * drive
                            + d.overlap * (2 * GATE_DRIVE + DRAIN_OFF))


def plateau_voltage(d, current):
    beta = d.mobility * CAP * d.width / d.length
    return d.threshold + np.sqrt(2 * current / beta)


def turn_on_charge(d, current):
    """Integrate gate displacement current through the three turn-on stages
    of a clamped constant-current load (contact resistance absent)."""
    c_channel = CAP * d.width * d.length
    c_overlap = CAP * d.width * d.overlap
    plateau = plateau_voltage(d, current)
    u0 = plateau - d.threshold
    rise = 2 * c_overlap * plateau + 2 / 3 * c_channel * u0
    fall = c_overlap * (DRAIN_OFF - u0)
    u_end = GATE_DRIVE - d.threshold
    w = np.linspace(0, np.sqrt(u_end**2 - u0**2), 20001)  # drain-end drive
    u = np.sqrt(u0**2 + w**2)                             # source-end drive
    c_gs = 2 / 3 * c_channel * (1 - (w / (u + w))**2) + c_overlap
    c_gd = 2 / 3 * c_channel * (1 - (u / (u + w))**2) + c_overlap
    final = (np.sum(0.5 * (c_gs[1:] + c_gs[:-1]) * np.diff(u))
             + np.sum(0.5 * (c_gd[1:] + c_gd[:-1]) * np.diff(w)))
    return rise + fall + final


def close(a, b, tolerance):
    return abs(a / b - 1) < tolerance


base = Transistor()
R1, Q1 = formula_resistance(base), formula_charge(base)
drive = GATE_DRIVE - base.threshold
small = 1e-6
LOAD, DUTY, FREQ = 20e-3, 0.5, 1e6
N = 8

# One transistor and a bank, small drain voltage
r_one, q_one, _ = solve_bank([base], small)
r_bank, q_bank, _ = solve_bank([base] * N, small)
assert close(r_one, R1, 1e-5) and close(q_one, Q1, 1e-5)
assert close(r_bank, R1 / N, 1e-5) and close(q_bank, N * Q1, 1e-5)

# Finite drain voltage, same current in every transistor
r_a, q_a, _ = solve_bank([base], LOAD / N)
r_b, q_b, v_b = solve_bank([base] * N, LOAD)
assert close(r_a * q_a, r_b * q_b, 1e-6)

# Ideal channel: product L^2/mobility and its finite-voltage correction
ideal = replace(base, contact=1e-7, overlap=0.0)
r_i, q_i, _ = solve_bank([ideal], small)
intrinsic = base.length**2 / base.mobility
assert close(r_i * q_i, intrinsic, 1e-4)
r_i, q_i, v_i = solve_bank([ideal], LOAD)
correction = 1 + v_i**2 / (12 * (drive - v_i / 2)**2)
assert correction > 1.01
assert close(r_i * q_i, intrinsic * correction, 1e-3)

# Charge along the switching path against the end-state difference
no_contact = replace(base, contact=1e-7)
for current in (LOAD, LOAD / N):
    _, endpoint, _ = solve_bank([no_contact], current)
    assert close(turn_on_charge(base, current), endpoint, 1e-3)

# Unequal transistors: conductance-weighted mean of their products
unequal = [base, replace(base, width=2e-3, mobility=30e-4),
           replace(base, threshold=0.9), replace(base, length=1.5e-6)]
products = np.array([formula_resistance(d) * formula_charge(d)
                     for d in unequal])
weights = np.array([1 / formula_resistance(d) for d in unequal])
weights /= weights.sum()
r_u, q_u, _ = solve_bank(unequal, small)
assert close(r_u * q_u, weights @ products, 1e-4)
assert products.min() < r_u * q_u < products.max()

# Shared wiring resistance
SHARED = 0.2
r_s, q_s, _ = solve_bank([base] * N, small, SHARED)
assert close(r_s * q_s, R1 * Q1 * (1 + N * SHARED / R1), 1e-4)


def search_loss(device):
    losses, bank_products = {}, {}
    for count in range(1, 17):
        r, q, _ = solve_bank([device] * count, LOAD)
        losses[count] = DUTY * LOAD**2 * r + q * GATE_DRIVE * FREQ
        bank_products[count] = r * q
    best = min(losses, key=losses.get)
    return best, losses, bank_products


def formula_optimum(device):
    r, q = formula_resistance(device), formula_charge(device)
    count = LOAD * np.sqrt(DUTY * r / (q * GATE_DRIVE * FREQ))
    loss = 2 * LOAD * np.sqrt(DUTY * GATE_DRIVE * FREQ * r * q)
    return count, loss


best, losses, fixed_load = search_loss(base)
n_star, p_star = formula_optimum(base)
assert abs(best - n_star) <= 1 and close(losses[best], p_star, 0.03)
short = replace(base, length=base.length / 2)
best_short, losses_short, _ = search_loss(short)
product_short = formula_resistance(short) * formula_charge(short)
loss_ratio = losses_short[best_short] / losses[best]
# 2 percent allows for whole-number counts and finite drain voltage
assert close(loss_ratio, np.sqrt(product_short / (R1 * Q1)), 0.02)
assert fixed_load[1] > fixed_load[8] > R1 * Q1

# Sizes of neglected effects
DRIVER_CURRENT, THERMAL_RESISTANCE = 0.2, 300.0
TEMPERATURE, SWING = 300.0, 0.1
MASS_RATIO, BARRIER_EV, OXIDE_MASS = 0.2, 2.8, 0.3
c_ov = CAP * base.width * base.overlap
drain_loss = N * c_ov * (DRAIN_OFF + GATE_DRIVE) * DRAIN_OFF * FREQ
switch_time = N * Q1 / DRIVER_CURRENT
cross_loss = DRAIN_OFF * LOAD * switch_time * FREQ
charge_cost = Q1 * GATE_DRIVE * FREQ + (drain_loss + cross_loss) / N
n_full = LOAD * np.sqrt(DUTY * R1 / charge_cost)
p_full = 2 * LOAD * np.sqrt(DUTY * R1 * charge_cost)
r_single, _, v_single = solve_bank([base], LOAD)
heat_one = DUTY * LOAD**2 * r_single * THERMAL_RESISTANCE
heat_bank = DUTY * LOAD**2 * r_b / N * THERMAL_RESISTANCE
field = DRAIN_OFF / INSULATOR_THICKNESS
phi = BARRIER_EV * const.e
m_ox = OXIDE_MASS * const.m_e
tunnel = (const.e**3 * field**2 / (8 * np.pi * const.h * phi * OXIDE_MASS)
          * np.exp(-4 * np.sqrt(2 * m_ox) * phi**1.5
                   / (3 * const.hbar * const.e * field)))
thermal_v = const.k * TEMPERATURE / const.e
leak = (N * base.mobility * CAP * base.width / base.length * thermal_v**2
        * 10**(-base.threshold / SWING))
c_quantum = const.e**2 * MASS_RATIO * const.m_e / (np.pi * const.hbar**2)
charge_drop = 1 - 1 / (1 + CAP / c_quantum)
sheet_density = CAP * drive / const.e
fermi = sheet_density * const.e**2 / c_quantum / const.e
velocity = base.mobility * v_b / base.length
transit = base.length**2 / (base.mobility * drive)

print(f"Width {base.width*1e3:.1f} mm; channel {base.length*1e6:.1f} um")
print(f"Mobility {base.mobility*1e4:.0f} cm2/Vs; threshold {base.threshold:.1f} V")
print(f"Gate drive {GATE_DRIVE:.1f} V; drain off {DRAIN_OFF:.1f} V")
print(f"Insulator {INSULATOR_THICKNESS*1e9:.0f} nm; permittivity {RELATIVE_PERMITTIVITY:.1f}")
print(f"Each contact {base.contact*1e3:.2f} ohm mm; overlap {base.overlap*1e6:.2f} um")
print(f"Insulator capacitance {CAP*100:.3f} uF/cm2")
print(f"Channel resistance {R1-2*base.contact/base.width:.2f} ohm")
print(f"Both contacts {2*base.contact/base.width:.2f} ohm")
print(f"Channel charge {CAP*base.width*base.length*drive*1e12:.2f} pC")
print(f"Overlap charge {(Q1-CAP*base.width*base.length*drive)*1e12:.2f} pC")
print(f"One: R {r_one:.3f} ohm; Q {q_one*1e12:.2f} pC")
print(f"One: product {r_one*q_one*1e9:.4f} ohm nC")
print(f"Bank of {N}: R {r_bank:.3f} ohm; Q {q_bank*1e12:.2f} pC")
print(f"Bank of {N}: product {r_bank*q_bank*1e9:.4f} ohm nC")
print(f"Ideal L^2/mobility {intrinsic*1e9:.4f} ohm nC")
print(f"Same {LOAD/N*1e3:.2f} mA each: one {r_a*q_a*1e9:.4f}, bank {r_b*q_b*1e9:.4f} ohm nC")
for count in (1, 2, 4, 8, 16):
    print(f"Fixed total load, N={count}: product {fixed_load[count]*1e9:.4f} ohm nC")
print(f"Drain voltage at load: N=1 {v_single:.3f} V; N={N} {v_b:.3f} V")
print(f"Ideal channel at load: v {v_i:.3f} V; product factor {correction:.4f}")
print(f"Plateau: N=1 {plateau_voltage(base,LOAD):.3f} V; N={N} {plateau_voltage(base,LOAD/N):.3f} V")
print(f"Path charge each: N=1 {turn_on_charge(base,LOAD)*1e12:.2f} pC; N={N} {turn_on_charge(base,LOAD/N)*1e12:.2f} pC")
print("Unequal products (ohm nC): " + ", ".join(f"{p*1e9:.3f}" for p in products))
print(f"Unequal bank product {r_u*q_u*1e9:.3f} ohm nC")
print(f"Shared {SHARED:.2f} ohm, N={N}: product {r_s*q_s*1e9:.4f} ohm nC")
print(f"Load {LOAD*1e3:.0f} mA; duty {DUTY:.2f}; frequency {FREQ/1e6:.1f} MHz")
print(f"Formula optimum N {n_star:.2f}; loss {p_star*1e3:.3f} mW")
print(f"Search optimum N {best}; loss {losses[best]*1e3:.3f} mW")
for count in (1, 4, 16):
    print(f"Search loss at N={count}: {losses[count]*1e3:.3f} mW")
print(f"Half channel length: product {product_short*1e9:.4f} ohm nC")
print(f"Half length: best N {best_short}; loss {losses_short[best_short]*1e3:.3f} mW")
print(f"Half length: loss ratio {loss_ratio:.4f}; root product ratio {np.sqrt(product_short/(R1*Q1)):.4f}")
print(f"Neglected drain-charge loss, N={N}: {drain_loss*1e3:.3f} mW")
print(f"Neglected crossover loss, N={N}: {cross_loss*1e3:.3f} mW")
print(f"Driver {DRIVER_CURRENT*1e3:.0f} mA; gate time {switch_time*1e9:.2f} ns")
print(f"With both losses: optimum N {n_full:.2f}; loss {p_full*1e3:.3f} mW")
print(f"Assumed thermal resistance {THERMAL_RESISTANCE:.0f} K/W each")
print(f"Heating: N=1 {heat_one:.2f} K; N={N} {heat_bank:.3f} K")
print(f"Peak insulator field {field/1e8:.2f} MV/cm")
print(f"Mean lateral off field {DRAIN_OFF/base.length/1e8:.3f} MV/cm")
print(f"Tunnel barrier {BARRIER_EV:.1f} eV; mass {OXIDE_MASS:.1f} m_e")
print(f"Tunnel current density {tunnel/1e4:.1e} A/cm2")
print(f"Off leakage, swing {SWING*1e3:.0f} mV/decade, N={N}: {leak:.1e} A")
print(f"Channel mass {MASS_RATIO:.1f} m_e; Fermi energy {fermi*1e3:.0f} meV")
print(f"Thermal energy at {TEMPERATURE:.0f} K: {thermal_v*1e3:.1f} meV")
print(f"Channel charge drop from finite state density {charge_drop*100:.1f} %")
print(f"Mean drift velocity at load, N={N}: {velocity*100:.1e} cm/s")
print(f"Channel transit scale {transit*1e9:.2f} ns")
print("PASS")
```

Output:

```
Width 1.0 mm; channel 2.0 um
Mobility 40 cm2/Vs; threshold 0.5 V
Gate drive 3.0 V; drain off 5.0 V
Insulator 15 nm; permittivity 8.0
Each contact 0.50 ohm mm; overlap 0.50 um
Insulator capacitance 0.472 uF/cm2
Channel resistance 42.35 ohm
Both contacts 1.00 ohm
Channel charge 23.61 pC
Overlap charge 25.97 pC
One: R 43.353 ohm; Q 49.58 pC
One: product 2.1496 ohm nC
Bank of 8: R 5.419 ohm; Q 396.67 pC
Bank of 8: product 2.1496 ohm nC
Ideal L^2/mobility 1.0000 ohm nC
Same 2.50 mA each: one 2.1626, bank 2.1626 ohm nC
Fixed total load, N=1: product 2.3391 ohm nC
Fixed total load, N=2: product 2.2133 ohm nC
Fixed total load, N=4: product 2.1772 ohm nC
Fixed total load, N=8: product 2.1626 ohm nC
Fixed total load, N=16: product 2.1559 ohm nC
Drain voltage at load: N=1 1.108 V; N=8 0.111 V
Ideal channel at load: v 1.081 V; product factor 1.0253
Plateau: N=1 2.558 V; N=8 1.228 V
Path charge each: N=1 42.40 pC; N=8 48.82 pC
Unequal products (ohm nC): 2.150, 2.850, 2.355, 1.431
Unequal bank product 2.209 ohm nC
Shared 0.20 ohm, N=8: product 2.2289 ohm nC
Load 20 mA; duty 0.50; frequency 1.0 MHz
Formula optimum N 7.63; loss 2.271 mW
Search optimum N 8; loss 2.279 mW
Search loss at N=1: 11.209 mW
Search loss at N=4: 2.844 mW
Search loss at N=16: 2.909 mW
Half channel length: product 0.8378 ohm nC
Half length: best N 6; loss 1.424 mW
Half length: loss ratio 0.6246; root product ratio 0.6243
Neglected drain-charge loss, N=8: 0.756 mW
Neglected crossover loss, N=8: 0.198 mW
Driver 200 mA; gate time 1.98 ns
With both losses: optimum N 5.69; loss 3.049 mW
Assumed thermal resistance 300 K/W each
Heating: N=1 3.32 K; N=8 0.042 K
Peak insulator field 3.33 MV/cm
Mean lateral off field 0.025 MV/cm
Tunnel barrier 2.8 eV; mass 0.3 m_e
Tunnel current density 3.0e-16 A/cm2
Off leakage, swing 100 mV/decade, N=8: 5.0e-10 A
Channel mass 0.2 m_e; Fermi energy 88 meV
Thermal energy at 300 K: 25.9 meV
Channel charge drop from finite state density 3.4 %
Mean drift velocity at load, N=8: 2.2e+04 cm/s
Channel transit scale 0.40 ns
PASS
```
